# Low-Temperature Electronic Specific Heat of the Half-Filled Square Lattice: test program

```python
"""
Result under test: for the half-filled square lattice with band
    e(k) = -2 t (cos kx + cos ky),
the electronic heat capacity per site C (both spins, fixed number) obeys
    C/T = kB^2/(3 t) * [ln(16 t/(kB T)) - a2]   for kB T << t,
    a2 = 3/2 - Euler gamma + ln 2 + zeta'(2)/zeta(2).
Symbols: t hopping, tau = kB T/t, g density of states per spin and site,
mu chemical potential. Internally t = kB = 1; energies are in units of t.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import ellipkm1, expit


def band_energies(n, diagonal=0.0):
    """Midpoint grid on a quarter zone; mirror symmetry gives the rest."""
    c = np.cos((np.arange(n) + 0.5) * np.pi / n)
    return (-2 * (c[:, None] + c[None, :])
            - 4 * diagonal * c[:, None] * c[None, :]).ravel()


def dos(e):
    return ellipkm1((e / 4) ** 2) / (2 * np.pi ** 2)


def thermal_weight(x):
    return expit(x) * expit(-x)


def solve_mu(energies, tau, filling):
    return brentq(lambda m: 2 * np.mean(expit((m - energies) / tau)) - filling,
                  -1.0, 1.03, xtol=1e-14)


def c_over_t_from_energy(energies, tau, filling=1.0):
    """Numerical derivative of the energy at fixed electron number."""
    step = 1e-3 * tau
    total = []
    for temp in (tau - step, tau + step):
        mu = solve_mu(energies, temp, filling)
        total.append(2 * np.mean(energies * expit((mu - energies) / temp)))
    return (total[1] - total[0]) / (2 * step * tau)


def c_over_t_from_dos(tau):
    top = min(60.0, 4 / tau)
    val = quad(lambda x: dos(tau * x) * x * x * thermal_weight(x),
               0, top, epsabs=1e-12, epsrel=1e-11, limit=300)[0]
    return 4 * val


def c_over_t_layers(tau, tz, n, nz):
    """Zone sum with interlayer term -2 tz cos kz; mu = 0 by symmetry."""
    flat = band_energies(n)
    acc = 0.0
    for kz in (np.arange(nz) + 0.5) * np.pi / nz:
        x = (flat - 2 * tz * np.cos(kz)) / tau
        acc += np.mean(x * x * thermal_weight(x))
    return 2 * acc / nz / tau


def staggered_response(tau):
    """Integral of g tanh(e/2 tau)/(2e) over the band, with e = exp(y)."""
    return quad(lambda y: dos(np.exp(y)) * np.tanh(np.exp(y) / (2 * tau)),
                -32, np.log(4), points=[np.log(tau)], limit=300)[0]


a2 = float(1.5 - mp.euler + mp.log(2) + mp.zeta(2, 1, 1) / mp.zeta(2))
a4 = float(mp.mpf(25) / 12 - mp.euler + mp.log(2) / 7
           + mp.zeta(4, 1, 1) / mp.zeta(4))
tstar = 16 * np.exp(-a2)


def log_law(tau):
    return np.log(tstar / tau) / 3


def next_term(tau):
    return 7 * np.pi ** 2 / 320 * tau ** 2 * (np.log(16 / tau) - 1 - a4) / 3


# Density of states against direct counting of states in the zone
count_grid = band_energies(2000)
for low, high in ((0.013, 0.117), (0.51, 1.03), (2.07, 3.11)):
    counted = np.mean((count_grid > low) & (count_grid < high))
    assert abs(counted - quad(dos, low, high)[0]) < 1e-4
del count_grid

# Small-energy expansion of the density of states, including its next term
for e in (0.02, 0.1):
    s = e / 4
    rest = 2 * np.pi ** 2 * dos(e) - np.log(4 / s)
    assert abs(rest / (s * s / 4 * (np.log(4 / s) - 1)) - 1) < 5e-3

# Thermal moments and their logarithmic derivatives by quadrature
for power, moment, log_mean in ((2, np.pi ** 2 / 3, a2),
                                (4, 7 * np.pi ** 4 / 15, a4)):
    plain = 2 * quad(lambda x: x ** power * thermal_weight(x), 0, 80,
                     limit=200)[0]
    logged = 2 * quad(lambda x: x ** power * np.log(x) * thermal_weight(x),
                      0, 80, limit=200)[0]
    assert abs(plain / moment - 1) < 1e-8
    assert abs(logged / plain - log_mean) < 1e-7

# Heat capacity from the zone-summed energy against the derived law
grid = band_energies(1500)
zone = {}
for tau in (0.02, 0.01):
    assert abs(solve_mu(grid, tau, 1.0)) < 1e-10
    zone[tau] = c_over_t_from_energy(grid, tau)
    assert abs(zone[tau] - log_law(tau) - next_term(tau)) < 3e-6
    assert abs(zone[tau] - c_over_t_from_dos(tau)) < 3e-6
zone_slope = (zone[0.01] - zone[0.02]) / np.log(2)
assert abs(3 * zone_slope - 1) < 1e-3
low_slope = (c_over_t_from_dos(1e-5) - c_over_t_from_dos(1e-4)) / np.log(10)
assert abs(3 * low_slope - 1) < 1e-6

# Away from the saddle energy the ratio C/T is finite
mu_off = 0.3
fill_off = 2 * np.mean(expit((mu_off - grid) / 0.01))
off_value = c_over_t_from_energy(grid, 0.01, fill_off)
assert abs(off_value / (2 * np.pi ** 2 / 3 * dos(mu_off)) - 1) < 5e-3

# Interlayer hopping turns the logarithm into a plateau
plateau_test = c_over_t_layers(0.01, 0.1, 600, 60)
assert abs(plateau_test / (np.log(16 / 0.1) / 3) - 1) < 2e-3

# Staggered response: diagonalized finite lattice against the momentum sum
size, field, temp = 10, 1e-3, 0.3
ring = np.roll(np.eye(size), 1, axis=0)
ring = ring + ring.T
sign = np.array([(-1) ** (i + j) for i in range(size) for j in range(size)])
ham = -np.kron(ring, np.eye(size)) - np.kron(np.eye(size), ring)
vals, vecs = np.linalg.eigh(ham - field * np.diag(sign))
density = (vecs ** 2) @ expit(-vals / temp)
ck = np.cos(2 * np.pi * np.arange(size) / size)
gapped = np.sqrt((2 * (ck[:, None] + ck[None, :])) ** 2 + field ** 2)
momentum_sum = np.mean(np.tanh(gapped / (2 * temp)) / (2 * gapped))
assert abs(np.mean(sign * density) / field / momentum_sum - 1) < 1e-8
safe = np.sqrt(grid ** 2 + 1e-18)
zone_response = np.mean(np.tanh(safe / 0.04) / (2 * safe))
assert abs(zone_response / staggered_response(0.02) - 1) < 1e-6

# Worked example: rough scales of a layered oxide metal
t_ev = 0.1
kb_ev = const.k / const.e
t_kelvin = t_ev / kb_ev
unit = 1e3 * const.N_A * const.k ** 2 / (t_ev * const.e)
print(f"hopping t = {t_ev:.3f} eV")
print(f"t/kB = {t_kelvin:.1f} K")
print(f"constant a2 = {a2:.6f}")
print(f"constant a4 = {a4:.6f}")
print(f"kB T*/t = {tstar:.5f}")
print(f"T* = {tstar * t_kelvin:.1f} K")
print(f"log coefficient = {unit / 3:.4f} mJ/(mol K^2)")
print(f"gain in C/T per halving of T = {unit * np.log(2) / 3:.4f} mJ/(mol K^2)")
print(f"gain in C/T per decade = {unit * np.log(10) / 3:.4f} mJ/(mol K^2)")
print(f"zone-sum slope (kB T/t 0.02 to 0.01) = {zone_slope:.6f} kB^2/t")
print(f"DOS-integral slope (1e-4 to 1e-5) = {low_slope:.8f} kB^2/t")
print("C/T in mJ/(mol K^2): full integral, log law, log-law error")
for kelvin in (1, 2, 5, 10, 20, 50, 100, 300):
    tau = kelvin / t_kelvin
    full, law = c_over_t_from_dos(tau), log_law(tau)
    print(f"T = {kelvin:3d} K: {unit * full:.4f}, {unit * law:.4f}, "
          f"{100 * (law / full - 1):.5f} %")

# Diagonal hopping at half filling
diag = 0.3
diag_grid = band_energies(1500, diag)
tau10, tau20 = 10 / t_kelvin, 20 / t_kelvin
mu_diag = solve_mu(diag_grid, tau10, 1.0)
offset = abs(4 * diag - mu_diag)
print(f"rough diagonal hopping = {diag:.2f} t")
print(f"its saddle-to-mu distance = {offset * t_ev:.4f} eV")
print(f"the same distance over kB = {offset * t_kelvin:.0f} K")
for kelvin, tau in ((10, tau10), (20, tau20)):
    value = unit * c_over_t_from_energy(diag_grid, tau)
    print(f"C/T with diagonal hopping, {kelvin} K = {value:.3f} mJ/(mol K^2)")

# Interlayer hopping
tz = 0.01
layer10 = c_over_t_layers(tau10, tz, 900, 16)
print(f"rough interlayer hopping = {tz:.3f} t = {1e3 * tz * t_ev:.2f} meV")
print(f"C/T with interlayer hopping, 10 K = {unit * layer10:.3f} mJ/(mol K^2)")
print(f"its low-T plateau = {unit * np.log(16 / tz) / 3:.3f} mJ/(mol K^2)")
print(f"log law meets plateau at {tstar * tz / 16 * t_kelvin:.2f} K")

# Lattice vibrations from the Debye integral
debye_kelvin, atoms = 400.0, 7
print(f"rough Debye temperature = {debye_kelvin:.0f} K, atoms per cell = {atoms}")
for kelvin in (2, 10):
    integral = quad(lambda x: x ** 4 / (4 * np.sinh(x / 2) ** 2),
                    0, min(60.0, debye_kelvin / kelvin), limit=200)[0]
    assert abs(integral / (4 * np.pi ** 4 / 15) - 1) < 1e-6
    phonon = 9 * const.R * atoms * (kelvin / debye_kelvin) ** 3 * integral
    print(f"phonon C/T at {kelvin} K = {1e3 * phonon / kelvin:.3f} mJ/(mol K^2)")

# Repulsion that suffices for staggered magnetism in mean-field theory
repulsion_ev = 1.0
print(f"rough on-site repulsion = {repulsion_ev:.1f} eV")
for kelvin in (2, 10):
    threshold = 1 / staggered_response(kelvin / t_kelvin)
    assert threshold * t_ev < repulsion_ev
    print(f"mean-field threshold U at {kelvin} K = {threshold:.4f} t"
          f" = {threshold * t_ev:.4f} eV")

print("all assertions hold")
```

Running it gives:

```
hopping t = 0.100 eV
t/kB = 1160.5 K
constant a2 = 1.045971
constant a4 = 1.541469
kB T*/t = 5.62161
T* = 6523.6 K
log coefficient = 2.3883 mJ/(mol K^2)
gain in C/T per halving of T = 1.6554 mJ/(mol K^2)
gain in C/T per decade = 5.4992 mJ/(mol K^2)
zone-sum slope (kB T/t 0.02 to 0.01) = 0.333211 kB^2/t
DOS-integral slope (1e-4 to 1e-5) = 0.33333333 kB^2/t
C/T in mJ/(mol K^2): full integral, log law, log-law error
T =   1 K: 20.9767, 20.9767, -0.00001 %
T =   2 K: 19.3213, 19.3213, -0.00005 %
T =   5 K: 17.1330, 17.1329, -0.00032 %
T =  10 K: 15.4777, 15.4775, -0.00123 %
T =  20 K: 13.8227, 13.8221, -0.00476 %
T =  50 K: 11.6369, 11.6337, -0.02782 %
T = 100 K: 9.9886, 9.9783, -0.10352 %
T = 300 K: 7.4121, 7.3545, -0.77705 %
rough diagonal hopping = 0.30 t
its saddle-to-mu distance = 0.0537 eV
the same distance over kB = 623 K
C/T with diagonal hopping, 10 K = 8.800 mJ/(mol K^2)
C/T with diagonal hopping, 20 K = 8.813 mJ/(mol K^2)
rough interlayer hopping = 0.010 t = 1.00 meV
C/T with interlayer hopping, 10 K = 15.930 mJ/(mol K^2)
its low-T plateau = 17.620 mJ/(mol K^2)
log law meets plateau at 4.08 K
rough Debye temperature = 400 K, atoms per cell = 7
phonon C/T at 2 K = 0.850 mJ/(mol K^2)
phonon C/T at 10 K = 21.260 mJ/(mol K^2)
rough on-site repulsion = 1.0 eV
mean-field threshold U at 2 K = 0.4620 t = 0.0462 eV
mean-field threshold U at 10 K = 0.6780 t = 0.0678 eV
all assertions hold
```
